# The limit of resolved-sideband cooling in the Lamb–Dicke regime

**Question.** A two-level atom in a harmonic trap is driven by a weak travelling laser wave. Starting from the master equation with photon recoil, derive the rate equation for the mean vibrational quantum number $\bar n$. Find its stationary value for a laser tuned to the first red sideband, and show that this tuning is the best one to leading order when the sidebands are resolved. Evaluate the result for a model of $^{88}$Sr in an optical tweezer.

## Premises and conventions

All frequencies are angular frequencies.

**P1. Motion.** The atom has mass $M$, and the model has one motional coordinate $x$. The potential is harmonic, with the same frequency $\nu$ in both internal states. With $[a,a^\dagger]=1$,

$$x=x_0X,\qquad X=a+a^\dagger,\qquad x_0=\sqrt{\frac{\hbar}{2M\nu}} .$$

The eigenstates of $\hat n=a^\dagger a$ are written $|n\rangle$, and $\bar n=\langle\hat n\rangle$.

**P2. Internal states.** The ground state $|g\rangle$ and the excited state $|e\rangle$ are separated by $\hbar\omega_0$. The population of $|e\rangle$ decays to $|g\rangle$ at the rate $\Gamma$. The transition dipole is linear and makes the angle $\chi$ with the $x$ axis.

**P3. Light.** A classical travelling wave of frequency $\omega_L$ and wave number $k$ runs at the angle $\theta$ to the $x$ axis, with $\cos\theta\neq0$. Its Rabi frequency $\Omega$ is real. The detuning is $\Delta=\omega_L-\omega_0$, so that red detuning is negative. We take $|\Delta|,\nu,\Gamma,\Omega\ll\omega_0$, use the rotating-wave approximation, and give the emitted photons the same wave number $k$. The Lamb–Dicke parameters of absorption and emission are

$$\eta=kx_0\cos\theta,\qquad \eta_e=kx_0 .$$

**P4. Dissipation.** Spontaneous emission into free space is described by a Markovian master equation of Lindblad form. The model contains no other damping, heating or dephasing.

**P5. Weak drive.** $\Omega^2\ll\Gamma^2$ and $\Omega^2/\Gamma\ll\nu$.

**P6. Lamb–Dicke regime.** $\eta_e^2(2n+1)\ll1$ for the levels that carry the population. Since $|\eta|\le\eta_e$, the same holds for $\eta$.

**P7. Resolved sidebands.** $\Gamma\ll\nu$. This premise is first used in Step 7.

## Step 1. The master equation and the recoil distribution

Absorption multiplies the motional state by the phase factor $e^{ikx\cos\theta}$ of the laser wave. Emission of a photon whose direction has the cosine $u$ with the $x$ axis multiplies it by $e^{-ikux}$. These are the unitary operators

$$U=e^{i\eta X},\qquad E_u=e^{-i\eta_e uX}.$$

In the frame rotating at $\omega_L$, premises P1 to P3 give the Hamiltonian

$$\frac{H}{\hbar}=\nu\hat n-\Delta|e\rangle\langle e|+\frac{\Omega}{2}\Big(U|e\rangle\langle g|+U^\dagger|g\rangle\langle e|\Big).\tag{1}$$

With $\sigma=|g\rangle\langle e|$, premise P4 gives

$$\dot\rho=-\frac{i}{\hbar}[H,\rho]-\frac{\Gamma}{2}\{\sigma^\dagger\sigma,\rho\}+\Gamma\int_{-1}^{1}du\,P(u)\,E_u\sigma\rho\,\sigma^\dagger E_u^\dagger ,\tag{2}$$

where $P(u)$ is the probability density of $u$.

A linear dipole along the unit vector $\mathbf d$ emits into the direction $\boldsymbol\kappa$ with the probability $(3/8\pi)[1-(\mathbf d\cdot\boldsymbol\kappa)^2]$ per unit solid angle. Take $x$ as the polar axis and measure the azimuth $\varphi$ from the plane that contains $\mathbf d$. Then $\mathbf d\cdot\boldsymbol\kappa=u\cos\chi+\sqrt{1-u^2}\,\sin\chi\cos\varphi$, and integration over $\varphi$ gives

$$P(u)=\frac34\Big[1-u^2\cos^2\chi-\tfrac12(1-u^2)\sin^2\chi\Big].$$

This function is even in $u$. Its first three moments are

$$\int_{-1}^1P\,du=1,\qquad \int_{-1}^1uP\,du=0,\qquad \xi\equiv\int_{-1}^1u^2P\,du=\frac{2-\cos^2\chi}{5}.\tag{3}$$

## Step 2. Equations for the internal blocks

Define $\rho_{gg}=\langle g|\rho|g\rangle$, $\rho_{ee}=\langle e|\rho|e\rangle$ and $\rho_{eg}=\langle e|\rho|g\rangle=\rho_{ge}^\dagger$. Each is an operator on the motional states. Taking these matrix elements of (2) gives

$$\dot\rho_{eg}=-i\nu[\hat n,\rho_{eg}]+\Big(i\Delta-\frac\Gamma2\Big)\rho_{eg}-\frac{i\Omega}{2}\big(U\rho_{gg}-\rho_{ee}U\big),\tag{4a}$$

$$\dot\rho_{ee}=-i\nu[\hat n,\rho_{ee}]-\Gamma\rho_{ee}-\frac{i\Omega}{2}\big(U\rho_{ge}-\rho_{eg}U^\dagger\big),\tag{4b}$$

$$\dot\rho_{gg}=-i\nu[\hat n,\rho_{gg}]-\frac{i\Omega}{2}\big(U^\dagger\rho_{eg}-\rho_{ge}U\big)+\Gamma\int_{-1}^1du\,P(u)\,E_u\rho_{ee}E_u^\dagger .\tag{4c}$$

The blocks $\rho_{eg}$ and $\rho_{ee}$ are damped at the rates $\Gamma/2$ and $\Gamma$. After a transient of duration of order $1/\Gamma$ they are therefore fixed by their sources. By (4a), $\rho_{eg}$ is of first order in $\Omega$. By (4b), $\rho_{ee}$ is of second order. The term $\Omega\rho_{ee}U$ in (4a) is of third order, and we drop it by P5.

## Step 3. Adiabatic elimination of the excited state

Apart from its free oscillation, $\rho_{gg}$ changes at rates of order $\Omega^2/\Gamma$ or less, as (7) will confirm. The two inequalities of P5 now have separate uses.

First, an element $\langle n|\rho_{gg}|n'\rangle$ with $n\neq n'$ oscillates at the frequency $(n-n')\nu$. The equations are linear with constant coefficients, so this element contributes terms of the same frequency to the equations for the populations. Since $\Omega^2/\Gamma\ll\nu$, these terms average out before the populations change. This is the secular approximation, and it allows us to calculate the population changes from the diagonal part

$$\rho_{gg}=\sum_n p_n|n\rangle\langle n| .$$

Second, $\Omega^2/\Gamma\ll\Gamma$ means that the $p_n$ are constant during the relaxation of $\rho_{eg}$ and $\rho_{ee}$. We may thus set the left sides of (4a) and (4b) to zero. By linearity it is enough to solve them for $\rho_{gg}=|n\rangle\langle n|$ and then to add the solutions with the weights $p_n$.

**The optical coherence.** Put $\rho_{eg}=|\phi_n\rangle\langle n|$ with $|\phi_n\rangle=\sum_m c_{mn}|m\rangle$, and write $U_{mn}=\langle m|U|n\rangle$. The element of (4a) between $\langle m|$ and $|n\rangle$ reads

$$0=\Big[-i\nu(m-n)+i\Delta-\frac\Gamma2\Big]c_{mn}-\frac{i\Omega}{2}U_{mn}.$$

Its solution is

$$c_{mn}=\frac{\Omega}{2}\,\frac{U_{mn}}{D_{mn}},\qquad D_{mn}=\Delta-(m-n)\nu+\frac{i\Gamma}{2}.\tag{5}$$

**The excited block.** Insert this result into (4b) and replace $(\Omega/2)U_{mn}$ by $D_{mn}c_{mn}$. The element between $\langle m|$ and $|m'\rangle$ becomes

$$\big[i\nu(m-m')+\Gamma\big]\langle m|\rho_{ee}|m'\rangle=-i\big(D_{mn}-D_{m'n}^*\big)c_{mn}c_{m'n}^* .$$

By (5), $-i(D_{mn}-D_{m'n}^*)=i\nu(m-m')+\Gamma$. The brackets cancel, and

$$\rho_{ee}=|\phi_n\rangle\langle\phi_n| .\tag{6}$$

The excited block thus contains coherences between different vibrational levels, and we keep them.

**Consistency.** We have $|D_{mn}|\ge\Gamma/2$, and unitarity gives $\sum_m|U_{mn}|^2=1$. Hence

$$\langle\phi_n|\phi_n\rangle=\sum_m|c_{mn}|^2\le\frac{\Omega^2}{\Gamma^2}.\tag{7}$$

The excited population is small by P5, and both driven terms in (4c) are at most of order $\Omega^2/\Gamma$, as was supposed. To leading order in $\Omega$ we may also write $\sum_np_n=1$ and $\bar n=\sum_n np_n$.

## Step 4. Transition rates between vibrational levels

Take the diagonal elements of (4c), still for the initial level $n$. The commutator with $\hat n$ has no diagonal elements. The laser term contributes to level $n$ the amount

$$-i\sum_m\big(D_{mn}^*-D_{mn}\big)|c_{mn}|^2=-\Gamma\langle\phi_n|\phi_n\rangle ,$$

and it contributes nothing to the other levels. By (6), the emission term feeds level $n'$ at the rate

$$R_{n\to n'}=\Gamma\int_{-1}^1du\,P(u)\,\big|T_{n'n}(u)\big|^2,\qquad T_{n'n}(u)=\frac\Omega2\sum_m\frac{\langle n'|E_u|m\rangle\,U_{mn}}{D_{mn}} .\tag{8}$$

Because $E_u$ is unitary and $P$ is normalised, $\sum_{n'}R_{n\to n'}=\Gamma\langle\phi_n|\phi_n\rangle$. The total gain equals the loss, so probability is conserved. Adding the initial levels with their weights gives

$$\dot p_n=\sum_{n'\neq n}\big(R_{n'\to n}\,p_{n'}-R_{n\to n'}\,p_n\big).\tag{9}$$

The rate $R_{n\to n}$ of scattering without a change of level appears in both gain and loss and has cancelled.

## Step 5. Expansion in the Lamb–Dicke parameters

Define the excitation amplitude $f$ and the scattering rate $W$ of an atom at rest at the detuning $\delta$:

$$f(\delta)=\frac{\Omega/2}{\delta+i\Gamma/2},\qquad W(\delta)=\Gamma|f(\delta)|^2=\frac{\Omega^2\Gamma}{4\delta^2+\Gamma^2}.\tag{10}$$

Since $\langle n|X^2|n\rangle=2n+1$, premise P6 permits the expansions $U=1+i\eta X+\dots$ and $E_u=1-i\eta_euX+\dots$, which we make at fixed $\Delta$, $\nu$, $\Gamma$ and $\theta$. The nonzero matrix elements of $X$ are

$$\langle n+1|X|n\rangle=\sqrt{n+1},\qquad\langle n-1|X|n\rangle=\sqrt n .$$

At first order two paths lead from $n$ to $n\pm1$.

- The level changes in the absorption. The intermediate level is $m=n\pm1$, and the amplitude contains $i\eta f(\Delta\mp\nu)$.
- The level changes in the emission. The intermediate level is $m=n$, and the amplitude contains $-i\eta_eu f(\Delta)$.

Their sums are

$$T_{n+1,n}=i\sqrt{n+1}\,\big[\eta f(\Delta-\nu)-\eta_eu f(\Delta)\big],$$

$$T_{n-1,n}=i\sqrt{n}\,\big[\eta f(\Delta+\nu)-\eta_eu f(\Delta)\big].$$

The squared modulus of the bracket is

$$\eta^2|f(\Delta\mp\nu)|^2+\eta_e^2u^2|f(\Delta)|^2-2\eta\eta_eu\,\mathrm{Re}\big[f(\Delta\mp\nu)f^*(\Delta)\big].$$

The interference term is odd in $u$ and vanishes in the integral (8), by (3). In the second term $u^2$ is replaced by its mean $\xi$. Therefore

$$R_{n\to n+1}=(n+1)A_+,\qquad R_{n\to n-1}=nA_-,$$

$$\boxed{A_\pm=\eta^2W(\Delta\mp\nu)+\xi\eta_e^2W(\Delta)}\tag{11}$$

Each factor $X$ changes the level by one. The next terms in $T_{n\pm1,n}$ are consequently of third order, and an amplitude for a change by two or more levels is at least of second order. Both affect the rates at fourth order or higher, so (11) is complete at second order.

## Step 6. The cooling equation and its stationary state

With (11), equation (9) becomes

$$\dot p_n=A_-\big[(n+1)p_{n+1}-np_n\big]+A_+\big[np_{n-1}-(n+1)p_n\big].\tag{12}$$

Multiply by $n$, sum over $n$, and shift the index in the two gain terms. The coefficient of $A_-$ is $\sum_n[(n-1)n-n^2]p_n=-\bar n$. The coefficient of $A_+$ is $\sum_n[(n+1)^2-n(n+1)]p_n=\bar n+1$. Hence

$$\boxed{\frac{d\bar n}{dt}=-(A_--A_+)\,\bar n+A_+}\tag{13}$$

The emission term of (11) is the same in $A_+$ and $A_-$, so it cancels in the cooling rate $\gamma=A_--A_+$:

$$\gamma=\eta^2\big[W(\Delta+\nu)-W(\Delta-\nu)\big]=\frac{-16\,\eta^2\Omega^2\Gamma\,\Delta\,\nu}{\big[4(\Delta+\nu)^2+\Gamma^2\big]\big[4(\Delta-\nu)^2+\Gamma^2\big]}.\tag{14}$$

This rate is positive for red detuning, $\Delta<0$. In that case the solution of (13) with the initial value $\bar n_0$ is

$$\bar n(t)=\bar n_{ss}+(\bar n_0-\bar n_{ss})\,e^{-\gamma t},\qquad\bar n_{ss}=\frac{A_+}{A_--A_+}.\tag{15}$$

To find the stationary distribution of the second-order equation (12), write it as $\dot p_n=J_{n-1}-J_n$. Here $J_n=(n+1)(A_+p_n-A_-p_{n+1})$ is the net flow from $n$ to $n+1$, and $J_{-1}=0$. Stationarity makes all the $J_n$ equal, and hence zero. Thus $p_{n+1}/p_n=A_+/A_-\equiv q<1$, and normalisation gives

$$p_n=(1-q)q^n,\qquad p_0=\frac{1}{1+\bar n_{ss}},\qquad k_BT=\frac{\hbar\nu}{\ln(1+1/\bar n_{ss})}.\tag{16}$$

The mean of this distribution is $q/(1-q)$, in agreement with (15). It is a Boltzmann distribution, and its temperature $T$ follows from $q=e^{-\hbar\nu/k_BT}$.

Now insert (11) and (14) into (15):

$$\bar n_{ss}=\frac{4(\Delta+\nu)^2+\Gamma^2}{-16\,\Delta\,\nu}\left[1+b\,\frac{4(\Delta-\nu)^2+\Gamma^2}{4\Delta^2+\Gamma^2}\right],\qquad b\equiv\frac{\xi\eta_e^2}{\eta^2}=\frac{\xi}{\cos^2\theta}.\tag{17}$$

The Rabi frequency and the product $kx_0$ have cancelled. In the second-order rates (11) they set the speed of cooling and leave its end point unchanged.

## Step 7. The resolved-sideband limit

Tune the laser to the first red sideband, $\Delta=-\nu$, and define $\epsilon=\Gamma/2\nu$. The three scattering rates in (11) are

$$W(\Delta+\nu)=\frac{\Omega^2}{\Gamma},\qquad W(\Delta)=\frac{\Omega^2}{\Gamma}\,\frac{\epsilon^2}{1+\epsilon^2},\qquad W(\Delta-\nu)=\frac{\Omega^2}{\Gamma}\,\frac{\epsilon^2}{4+\epsilon^2}.$$

They belong to the red sideband, the carrier and the blue sideband, in that order. Equations (14) and (17) become

$$\gamma=\frac{\eta^2\Omega^2}{\Gamma}\,\frac{1}{1+\epsilon^2/4},\tag{18}$$

$$\bar n_{ss}=\frac{\epsilon^2}{4}\left[1+b\,\frac{4+\epsilon^2}{1+\epsilon^2}\right]=\epsilon^2\Big(b+\frac14\Big)-\frac{3b\,\epsilon^4}{4(1+\epsilon^2)}.\tag{19}$$

Premise P7 says that $\epsilon\ll1$. The leading terms are $\gamma=\eta^2\Omega^2/\Gamma$ and

$$\boxed{\bar n_{ss}=\Big(\frac{\Gamma}{2\nu}\Big)^2\left(\frac{\xi\eta_e^2}{\eta^2}+\frac14\right)}\tag{20}$$

By (19), this expression exceeds the unexpanded value by less than the fraction $3\epsilon^2/4$ of itself.

The two terms in (20) come from the two paths of Step 5 that lead out of $|0\rangle$. The term $\xi\eta_e^2/\eta^2$ is excitation on the carrier, off resonance by $\nu$, followed by emission that raises the level. The term $1/4$ is excitation on the blue sideband, off resonance by $2\nu$. The doubled detuning enters squared and gives the factor $1/4$. Both are balanced against the resonant red sideband, which empties $|1\rangle$.

A small $\epsilon$ makes some denominators small, so we compare the rates dropped in Step 5 with the total kept rate out of each level. At $\Delta=-\nu$, equation (5) gives $D_{mn}=-(m-n+1)\nu+i\Gamma/2$, which is resonant for $m=n-1$. For $n=0$ no such level exists, so every denominator in the rates out of $|0\rangle$ has a modulus of at least $\nu$. The dropped heating terms are then of order $\eta_e^4\Omega^2\Gamma/\nu^2$, against $\eta_e^2\Omega^2\Gamma/\nu^2$ for the kept ones. For $n\ge1$ the resonant denominator is already present in the kept rate $nA_-$, and the dropped rates carry further powers of the Lamb–Dicke parameters. For each level that satisfies P6, the dropped rates therefore remain small compared with the total kept rate out of that level as $\epsilon\to0$.

## Step 8. The best detuning

To show that (20) is the lowest value of (17) at leading order, put $s=-\Delta/\nu>0$. Then

$$\bar n_{ss}=\big[(s-1)^2+\epsilon^2\big]G(s),\qquad G(s)=\frac{1}{4s}\left[1+b\,\frac{(1+s)^2+\epsilon^2}{s^2+\epsilon^2}\right].$$

Since $G\ge1/(4s)$, we have $\bar n_{ss}\ge(s-1)^2/(4s)$. The minimum is no larger than the value (19) at $s=1$, which is of order $\epsilon^2$. It must therefore lie at a distance from $s=1$ of order $\epsilon$ or less. The condition for a vanishing derivative is

$$2(s-1)\,G+\big[(s-1)^2+\epsilon^2\big]G'=0 ,$$

and it shows that $s-1$ is in fact of order $\epsilon^2$. To that order we may use the values at $s=1$ and $\epsilon=0$, which are $G=b+\tfrac14$ and $G'=-(2b+\tfrac14)$. The result is

$$s_{\min}=1+\frac{\epsilon^2}{2}\,\frac{1+8b}{1+4b}+O(\epsilon^4).\tag{21}$$

A shift of order $\epsilon^2$ changes $(s-1)^2$ by order $\epsilon^4$ and $G$ by order $\epsilon^2$. It thus changes $\bar n_{ss}$ by order $\epsilon^4$. Under premises P1 to P7 and with the second-order rates (11), equation (20) is the cooling limit to order $\epsilon^2$, and it is reached at $\Delta=-\nu$.

## Step 9. Numerical illustration: a model of strontium-88 in a tweezer

The given data are the mass $M$ = 88 amu and the wavelength $2\pi/k$ = 689 nm. The following are assumed parameters of the model, so the results are those of the model:

- a two-level transition with the linewidth $\Gamma/2\pi$ = 7.5 kHz;
- a tweezer frequency $\nu/2\pi$ = 200 kHz along $x$, equal in both internal states;
- a Rabi frequency $\Omega/2\pi$ = 1.5 kHz;
- an initial mean quantum number $\bar n_0$ = 1;
- a beam along $x$ and a dipole perpendicular to it, so that $\theta=0$ and $\chi=\pi/2$.

The geometry gives $\eta=\eta_e$ and, by (3), $b=\xi=2/5$. The oscillator length is $x_0$ = 16.9 nm, and $\eta$ = 0.155. The small parameters of the derivation are each below one tenth:

| Premise | Parameter | Value |
|---|---|---|
| P5 | $\Omega^2/\Gamma^2$ | 0.040 |
| P5 | $\Omega^2/(\Gamma\nu)$ | 0.0015 |
| P6 | $\eta_e^2(2\bar n_0+1)$ | 0.072 |
| P7 | $\epsilon=\Gamma/2\nu$ | 0.01875 |

At $\Delta=-\nu$ the contributions to (11) are:

| Process | Expression | Rate in s⁻¹ |
|---|---|---|
| Red sideband | $\eta^2W(0)$ | 45.0 |
| Carrier with emission recoil | $\xi\eta_e^2W(-\nu)$ | 0.00633 |
| Blue sideband | $\eta^2W(-2\nu)$ | 0.00396 |

Thus $A_-$ = 45.0 s⁻¹ and $A_+$ = 0.0103 s⁻¹, and the cooling time is $1/\gamma$ = 22.2 ms.

With $b+\tfrac14=\tfrac{13}{20}$, the limit (20) is

$\bar n_{ss}=\tfrac{13}{20}\,(\Gamma/2\nu)^2$ = **2.29 × 10⁻⁴**.

Emission recoil supplies the fraction $8/13$ of this value, and the blue sideband supplies $5/13$. The unexpanded expression (19) is lower by the fraction 1.6 × 10⁻⁴.

By (16), the stationary ground-level population is $p_0$ = 0.99977, and the temperature of the motion along $x$ is $T$ = 1.14 × 10⁻⁶ K. By (15), the mean quantum number falls from $\bar n_0$ to twice its stationary value in the time $\gamma^{-1}\ln[(\bar n_0-\bar n_{ss})/\bar n_{ss}]$ = 186 ms.